Dear Mara,

You asked whether the crowded current at the tip of a slit void empties the metal there. Crowding and emptying are separate questions. Below I answer yes, wrongly and on purpose, and then repair the argument.

## The model and its conventions

Take a flat metal film of uniform thickness and conductivity $\sigma$, so that the problem is two-dimensional and all rates are per unit thickness. A slit void of zero width lies on the $y$ axis from $-a$ to $a$. Far away the current density is $j_0$ along $+x$, and the film is much wider than the slit, so I treat it as unbounded. The void is insulating and the current steady.

Atoms drift with the flux

$$\mathbf J = C\,\mathbf j ,$$

where $C$ is positive if they move with the current and negative if they move against it. Temperature, atomic mobility and driving force per unit current density are uniform, so $C$ is a constant. Gradients of stress and composition are absent. These premises describe the first moment after switching on.

## How strongly the current crowds

Write $\mathbf j=\nabla U$, with $U=-\sigma V$ and $V$ the electric potential. Charge conservation gives $\nabla^2U=0$. Near a corner where the metal fills the angle $\alpha$, measure $\theta$ from one wall. No current crosses the walls, so $\partial U/\partial\theta=0$ at $\theta=0$ and $\theta=\alpha$. Separation of variables gives the terms $r^{n\pi/\alpha}\cos(n\pi\theta/\alpha)$ with integer $n$, and also $\ln r$. Finite Joule power near the corner excludes negative $n$ and the logarithm. The constant carries no current, so the leading term has $n=1$, provided its coefficient does not vanish:

$$U\propto r^{\pi/\alpha}\cos\frac{\pi\theta}{\alpha},\qquad |\mathbf j|\propto r^{\pi/\alpha-1}.$$

The inner corner of a right-angle bend has $\alpha=3\pi/2$ and hence $|\mathbf j|\propto r^{-1/3}$. At the slit tip the metal fills $\alpha=2\pi$, and $|\mathbf j|\propto r^{-1/2}$.

A small fillet of radius $r_0$ cuts the divergence off. If $w$ is the one large length of the conductor, the field at $r_0\ll r\ll w$ is a pure number times $j_0(w/r)^{1-\pi/\alpha}$. Near the fillet $r_0$ is the one length left, so for $\alpha>\pi$ the peak scales as $j_0(w/r_0)^{1-\pi/\alpha}$. That is $(w/r_0)^{1/3}$ for the bend and $(w/r_0)^{1/2}$ for a slit, whose large length is $a$.

The slit also has a closed solution. With $z=x+iy$,

$$W=j_0\sqrt{z^2+a^2},\qquad j_x-ij_y=\frac{dW}{dz}=\frac{j_0z}{\sqrt{z^2+a^2}} .$$

Setting $z=i(a+r)$, straight ahead of the upper tip, and letting $r/a\to0$ fixes the coefficient. With $\theta=0$ on the downstream face and $\theta=\pi$ straight ahead,

$$j_r=j_0\sqrt{\frac{a}{2r}}\cos\frac\theta2,\qquad j_\theta=-j_0\sqrt{\frac{a}{2r}}\sin\frac\theta2,\qquad |\mathbf j|=j_0\sqrt{\frac{a}{2r}} .$$

Everything so far is sound. The trouble starts with the atoms.

## The attempt (wrong)

> **This argument is wrong, and so is its answer.**
>
> The atomic flux is $|C|$ times the current density, so it is greatest at the tip. A large flux carries material away. Draw a circle of radius $R\ll a$ around the tip. The metal inside loses atoms at the rate
>
> $$\dot N=\oint|\mathbf J|\,ds=2\pi R\,|C|\,j_0\sqrt{\frac{a}{2R}}=\pi\,|C|\,j_0\sqrt{2aR}. \qquad(\text{W})$$
>
> Let $\Omega$ be the volume per atom and $v_0=\Omega|C|j_0$ the drift speed far from the slit. The emptied area then grows at the rate $\pi v_0\sqrt{2aR}$, and the whole disc, of area $\pi R^2$, is gone after
>
> $$t=\frac{R}{v_0}\sqrt{\frac{R}{2a}} .$$
>
> For a model film with the assumed values $a=$ 200 nm, $R=$ 20 nm and $v_0=$ 0.001 nm/s, the void gains 0.281 nm²/s at this tip and swallows the disc in 4470 s.

## The symptom

Count the atoms that leave the disc at all. Suppose $C>0$; for $C<0$ the two halves of the circle exchange roles. Atoms leave where $j_r>0$, which is the half $0<\theta<\pi$. The gross outflow is

$$C\int_0^\pi j_r\,R\,d\theta=C\,j_0\sqrt{\frac{a}{2R}}\;R\int_0^\pi\cos\frac\theta2\,d\theta=C\,j_0\sqrt{2aR}.$$

The attempt claims a net loss $\pi$ times as large. A disc cannot lose more atoms than cross its rim outward, even if none come in. In the model film the gross outflow corresponds to 0.0894 nm²/s, against the claimed 0.281 nm²/s.

A second check needs no slit. In a uniform film with uniform flux, the same recipe gives every disc a loss of $2\pi R|C|j_0$. Yet as many atoms enter such a disc on one side as leave it on the other.

## The faulty line

The fault is the first equality in (W). Conservation of atoms reads

$$\dot N=\oint\mathbf J\cdot\mathbf n\,ds ,$$

with $\mathbf n$ the outward normal and $\dot N$ the loss rate. The attempt replaced $\mathbf J\cdot\mathbf n$ by $|\mathbf J|$. That turns the inflow into an outflow and counts flux running along the rim as if it crossed it. In words, it took a high current density for a flux divergence.

## The mended derivation

Put the normal component back. The slit faces pass no current and therefore no bulk atomic flux, so the circle is the whole boundary that matters:

$$\dot N=C\,j_0\sqrt{\frac{a}{2R}}\;R\int_0^{2\pi}\cos\frac\theta2\,d\theta=0 .$$

This holds for every small $R$, so no sink hides at the tip itself. The local statement is just as plain:

$$\nabla\cdot\mathbf j=\frac1r\frac{\partial(rj_r)}{\partial r}+\frac1r\frac{\partial j_\theta}{\partial\theta}
=\frac{j_0}{2r}\sqrt{\frac{a}{2r}}\left(\cos\frac\theta2-\cos\frac\theta2\right)=0 .$$

The radial part does grow steeply toward the tip, but the turning of the current cancels it at each point. More generally,

$$\nabla\cdot\mathbf J=C\,\nabla\cdot\mathbf j+\mathbf j\cdot\nabla C=\mathbf j\cdot\nabla C ,$$

which vanishes for uniform $C$, whatever the corner angle. **The crowded current at the slit tip does not deplete the bulk metal there.**

The last formula also shows when crowding does matter. Let $C$ jump from $C_1$ upstream to $C_2=(1+f)C_1$ downstream, across a straight line that runs ahead from the tip, with $\sigma$ unchanged. The current crossing this line inside the disc is $j_0\sqrt{2aR}$, so

$$\dot N=(C_2-C_1)\,j_0\sqrt{2aR}=f\,C_1\,j_0\sqrt{2aR}.$$

The disc loses atoms if $fC_1>0$ and gains them if $fC_1<0$. The crowded current multiplies a contrast in $C$; it does not replace one.

## What happens on the void surface

Atoms may also migrate along the void surface, so let me test the tip there too. Give the slit a width by making it an ellipse with half-axes $b$ along $x$ and $a>b$ along $y$. The map

$$z=\frac{a+b}2\,\zeta-\frac{a-b}2\,\frac1\zeta,\qquad W=j_0\,\frac{a+b}2\left(\zeta+\frac1\zeta\right)$$

takes $\zeta=e^{i\eta}$ to the surface $x=b\cos\eta$, $y=a\sin\eta$. There $W$ is real, so the surface is a streamline, and far away $W$ approaches $j_0z$. Let $s$ run counterclockwise along the surface, with $ds=g\,d\eta$ and $g^2=b^2\sin^2\eta+a^2\cos^2\eta$. The tangential current density is

$$j_t=\frac1g\frac{dW}{d\eta}=-\,j_0\,\frac{(a+b)\sin\eta}{g}.$$

At the tip, $\eta=\pi/2$, its size is $j_0(1+a/b)=j_0(1+\sqrt{a/\rho})$, where $\rho=b^2/a$ is the tip radius. This is the square-root law again, now with its coefficient.

Let the surface flux be $J_s=Bj_t$ with uniform $B$, and leave out capillary forces. The surface then recedes into the metal at the speed

$$v_n=\Omega\frac{dJ_s}{ds}=-\,\Omega B j_0\,\frac{(a+b)\,a^2\cos\eta}{g^4}.$$

At the tip $\cos\eta=0$, so $v_n=0$: the current density is at its peak exactly where the surface divergence vanishes. On the two faces $v_n$ has opposite signs, so one face recedes while the other fills. Since $j_t$ returns to its value after one circuit, $\oint v_n\,ds=0$ and the void area stays constant at this moment. The void shifts and changes shape without growing.

The fastest motion sits beside the tip. Setting the derivative of $\cos\eta/g^4$ to zero gives

$$\cos^2\eta=\frac{b^2}{3(a^2-b^2)},$$

provided the right-hand side is below 1. With an assumed $b=$ 20 nm and the same $a$, the peak current density is 11.0 times $j_0$. The fastest points lie 1.16 nm to either side of the slit's midline.

## The size of the error

Return to the slit of zero width. For uniform $C$ the comparison is:

| Quantity for the disc at the tip | Attempt | Mended |
|---|---|---|
| Area emptied per unit time (nm²/s) | 0.281 | 0 |
| Time to empty the disc (s) | 4470 | no emptying |

The whole predicted loss is error. It does not come from using the leading term of the field: with the full slit solution, the faulty integral in (W) changes by less than half a percent for these lengths.

A finite ratio appears once $C$ has a contrast. For an assumed $f=$ 0.1 and $C_1>0$, the true loss at the initial rate is 0.00894 nm²/s, and emptying the disc at that rate would take 1.40 × 10⁵ s. The attempt, with $C_1$ for $C$, overstates the loss by the factor $\pi/f=$ 31.4.

So when you mark a hot spot on a current-density map, mark beside it how $C$ changes along the current. Within this model, the product of the two tells you where the bulk metal thins.

Yours,
Jonas